# Which charge state does a silicon vacancy take, and how does its formation energy follow the Fermi level?

## Conventions and statement of the result

Remove one atom from a silicon crystal and put it into a reservoir with chemical potential $\mu_{\rm Si}$. The vacancy left behind has charge $q$, counted in elementary charges and positive when electrons are missing. The $q$ missing electrons sit in an electron reservoir at the Fermi level. With $E_F$ measured from the valence band edge $E_V$, the formation energy is

$$E_f(q,E_F)=E_{\rm tot}(q)-E_{\rm bulk}+\mu_{\rm Si}+q\,(E_V+E_F)+E_{\rm corr}(q)=E_q+qE_F .$$

Here $E_{\rm corr}(q)$ is the finite-size correction of the supercell, and $E_q=E_f(q,0)$ collects everything that does not depend on $E_F$. Each charge state is thus a straight line with slope $q$. Let the set of charge states be finite, and let $g_q\ge 1$ be the degeneracy of state $q$. Define

$$\Phi(E_F)=\min_q E_f(q,E_F),\qquad F(E_F)=-kT\ln\sum_q g_q\,e^{-E_f(q,E_F)/kT}.$$

The lower convex hull is the lower boundary of the convex hull of the points $(q,E_q)$. The result has three parts.

1. $\Phi$ is concave and piecewise linear, and its slope is the charge of the lowest state. Where state $q$ hands over to state $q'$, the kink lies at
$$\varepsilon(q,q')=\frac{E_q-E_{q'}}{q'-q}.$$
2. State $q$ reaches $\Phi$ at some real $E_F$ if and only if $(q,E_q)$ lies on the lower convex hull.
3. For $T>0$, with the mean charge $\bar q$ and the variance of the charge,
$$\frac{dF}{dE_F}=\bar q,\qquad \frac{d^2F}{dE_F^2}=-\frac{\mathrm{var}(q)}{kT}.$$

**Model vacancy.** The numbers below use a model with assumed energies and assumed degeneracies:

| Charge state | $E_q$ (eV) | $g_q$ |
|---|---|---|
| $2+$ | 3.0 | 1 |
| $+$ | 3.4 | 2 |
| $0$ | 3.6 | 1 |
| $-$ | 4.2 | 2 |
| $2-$ | 5.1 | 1 |

The temperature is 300 K, so $kT$ = 25.9 meV. The band gap is 1.12 eV (compiled value, Wing 2021).

## First derivation: sum over states, then cool down

**Slope.** Write $Z=\sum_q g_q e^{-(E_q+qE_F)/kT}$, so that $F=-kT\ln Z$. In equilibrium with the electron reservoir, an existing vacancy is in state $q$ with probability

$$p_q=\frac{g_q\,e^{-(E_q+qE_F)/kT}}{Z}.$$

Differentiating $Z$ brings down a factor $-q/kT$ in each term. Therefore

$$\frac{dF}{dE_F}=-\frac{kT}{Z}\frac{dZ}{dE_F}=\sum_q q\,p_q=\bar q .$$

**Curvature.** The same step gives $d\ln Z/dE_F=-\bar q/kT$. Taking the logarithm of $p_q$ and differentiating yields

$$\frac{dp_q}{dE_F}=-\frac{q-\bar q}{kT}\,p_q .$$

Multiply by $q$ and sum:

$$\frac{d^2F}{dE_F^2}=\frac{d\bar q}{dE_F}=-\frac{\overline{q^2}-\bar q^{\,2}}{kT}=-\frac{\mathrm{var}(q)}{kT}\le 0 .$$

So $F$ is concave at every $T>0$.

**Cooling.** Let $G=\sum_q g_q$. The lowest state alone contributes at least $e^{-\Phi/kT}$ to $Z$, because $g_q\ge1$. No exponential exceeds $e^{-\Phi/kT}$, so $Z\le G\,e^{-\Phi/kT}$. Taking $-kT\ln$ of both bounds gives

$$\Phi-kT\ln G\;\le\;F\;\le\;\Phi .$$

Hence $F\to\Phi$ as $T\to0$. The concavity inequality $F(\lambda a+(1-\lambda)b)\ge\lambda F(a)+(1-\lambda)F(b)$, with $0\le\lambda\le1$, survives this limit, and $\Phi$ is concave.

**Stretches and kinks.** State $q$ is lowest at $E_F$ when $E_q+qE_F\le E_{q'}+q'E_F$ for every other $q'$. Solving for $E_F$, with attention to the sign of $q'-q$, gives

$$E_F\ge\varepsilon(q,q')\ \text{ for all } q'>q,\qquad E_F\le\varepsilon(q,q')\ \text{ for all } q'<q .$$

Each state is therefore lowest on a single interval, which may be empty or a single point. Finitely many such intervals cover the $E_F$ axis, so $\Phi$ is piecewise linear. Inside an interval of finite length, the probabilities of all other states vanish as $T\to0$, and $\bar q\to q$, the slope of the line. Where two intervals meet, the two lines are equal, which puts the kink at $\varepsilon(q,q')$.

**Hull condition.** The interval of $q$ is non-empty when no lower bound exceeds an upper bound. For all $q_1<q<q_2$ this requires

$$\frac{E_q-E_{q_2}}{q_2-q}\le\frac{E_{q_1}-E_q}{q-q_1}.$$

Multiply by the positive product $(q_2-q)(q-q_1)$ and collect the terms in $E_q$:

$$E_q\le\frac{(q_2-q)\,E_{q_1}+(q-q_1)\,E_{q_2}}{q_2-q_1}.$$

The right side is the height at $q$ of the chord from $(q_1,E_{q_1})$ to $(q_2,E_{q_2})$. A state reaches $\Phi$ if and only if its point lies above none of these chords, which means that it lies on the lower convex hull. The largest and the smallest charge have bounds on one side, so both reach $\Phi$ at some real $E_F$.

**Numbers for the model.** Take $E_F=\varepsilon(2{+},0)$ = 0.300 eV, where the lines of $2+$ and $0$ cross.

- The mean charge is 1.00 and the variance is 0.980.
- The curvature of $F$ is −37.9 per eV, so the mean charge changes at a rate of −0.0379 per meV.
- $F$ lies 18.5 meV below $\Phi$, within the bound $kT\ln G$ = 50.3 meV.

Degeneracy also separates the kink from the point of equal population. Setting $p_q=p_{q'}$ gives

$$E_F=\varepsilon(q,q')+\frac{kT\ln(g_{q'}/g_q)}{q'-q}.$$

For the states $0$ and $-$ the kink is at 0.600 eV, and the populations are equal at 0.582 eV.

**What the slope means for vacancy counts.** Let the lattice sites be independent, and give an occupied site energy zero and weight 1. The ratio of vacant to occupied sites is then $r=Z=e^{-F/kT}$, and

$$\frac{d\ln r}{dE_F}=-\frac{\bar q}{kT}.$$

In the model, raising $E_F$ from 1.00 eV to 1.06 eV at fixed $\mu_{\rm Si}$ multiplies $r$ by 100.

## Second derivation: minimise over populations

This route starts from a minimum principle. Let $p_q\ge0$ with $\sum_q p_q=1$ be trial populations of the charge states, and define

$$A(p,E_F)=\sum_q p_q\,(E_q+qE_F)+kT\sum_q p_q\ln\frac{p_q}{g_q}.$$

Equilibrium populations minimise $A$. Call the minimum $F(E_F)$ for $T>0$; at $T=0$ the second sum drops out.

**Concavity.** For fixed $p$, $A$ is linear in $E_F$. Let $p^*$ be a minimiser at $E_F=\lambda a+(1-\lambda)b$, with $0\le\lambda\le1$. Then

$$F(\lambda a+(1-\lambda)b)=\lambda A(p^*,a)+(1-\lambda)A(p^*,b)\ge\lambda F(a)+(1-\lambda)F(b).$$

The argument covers $T=0$ and $T>0$ together.

**Zero temperature: the hull comes first.** At $T=0$, $A$ is a weighted average of the $E_f(q,E_F)$. Its minimum is the smallest of them, $\Phi$. Carry out the minimisation in two steps. First hold the mean charge $x=\sum_q q\,p_q$ fixed. The attainable pairs $\left(x,\sum_q p_qE_q\right)$ fill the convex hull of the points $(q,E_q)$, so the smallest energy at given $x$ is the height $e(x)$ of the lower convex hull. Then minimise over $x$:

$$\Phi(E_F)=\min_x\,[\,e(x)+xE_F\,].$$

Let $q_1<q_2<\dots$ now label the corners of the hull, including its two ends. Between neighbouring corners $e(x)$ has the slope

$$s_j=\frac{E_{q_{j+1}}-E_{q_j}}{q_{j+1}-q_j},$$

and convexity makes $s_j$ increase with $j$. The bracket $e(x)+xE_F$ has slope $s_j+E_F$ on segment $j$. It is smallest at the corner where this slope changes from negative to positive. Corner $q_j$ therefore wins for

$$-s_j\le E_F\le -s_{j-1},$$

with the missing bound dropped at either end. There $\Phi=E_{q_j}+q_jE_F$, with slope $q_j$. The kinks lie at

$$-s_j=\frac{E_{q_j}-E_{q_{j+1}}}{q_{j+1}-q_j}=\varepsilon(q_j,q_{j+1}).$$

A state above the hull has $e(q)<E_q$. Hence $\Phi\le e(q)+qE_F<E_f(q,E_F)$ at every $E_F$, and the state never reaches $\Phi$. A state on a hull segment between two corners touches $\Phi$ at one point, the kink of that segment.

**Finite temperature.** The derivative of $p\ln p$ tends to $-\infty$ as $p\to0$, so the minimiser has all $p_q>0$. Since $A$ is strictly convex in $p$, the minimiser is unique. With a Lagrange multiplier $\Lambda$ for $\sum_q p_q=1$, the condition for the minimum is

$$E_q+qE_F+kT\ln\frac{p_q}{g_q}+kT=\Lambda .$$

Multiply by $p_q$ and sum to obtain $F+kT=\Lambda$. Next differentiate the condition with respect to $E_F$:

$$q+\frac{kT}{p_q}\frac{dp_q}{dE_F}=\frac{d\Lambda}{dE_F}=\frac{dF}{dE_F}.$$

Multiply by $p_q$ and sum again. The populations keep their sum, so the second term cancels and $dF/dE_F=\bar q$. Put this back, multiply by $q\,p_q$ and sum:

$$\frac{d\bar q}{dE_F}=\sum_q q\,\frac{dp_q}{dE_F}=-\frac{1}{kT}\sum_q q\,(q-\bar q)\,p_q=-\frac{\mathrm{var}(q)}{kT}.$$

To identify $F$, solve the condition for $p_q=g_q\,e^{(F-E_q-qE_F)/kT}$. Normalisation then gives $F=-kT\ln\sum_q g_q\,e^{-(E_q+qE_F)/kT}$, the function defined at the start.

**Numbers for the model.** The point of the $+$ state lies $\Delta$ = 0.100 eV above the chord from $0$ to $2+$, so $+$ is missing from the envelope. The other four states are corners:

| Lowest state | Range of $E_F$ within the gap (eV) |
|---|---|
| $2+$ | 0 to 0.300 |
| $0$ | 0.300 to 0.600 |
| $-$ | 0.600 to 0.900 |
| $2-$ | 0.900 to 1.12 |

The crossings $\varepsilon(2{+},+)$ = 0.400 eV and $\varepsilon(+,0)$ = 0.200 eV also lie in the gap, but neither is a kink. Both involve a state above the hull.

**Effect of a finite-size term.** Suppose a correction adds $aq^2$ to each $E_q$. The slopes of the lines stay the same, while each crossing moves by

$$\frac{a\,(q^2-q'^2)}{q'-q}=-a\,(q+q').$$

The height of $+$ above the chord from $0$ to $2+$ changes from $\Delta$ to $\Delta-a$. With an assumed $a$ = 0.12 eV this height is negative, and $+$ becomes lowest from 0.0400 eV to 0.0800 eV. The kink between $-$ and $2-$ moves to 1.26 eV, above the conduction band edge. The $2-$ state is still a corner of the hull, but its stretch has left the gap. Being on the hull thus secures a place on the envelope over all real $E_F$; a place within the gap also requires the state's interval to overlap the gap.

## What each route assumes

**Both routes** take a finite set of charge states, with $E_q$ and $g_q$ independent of $E_F$. The chemical potential $\mu_{\rm Si}$ is held fixed while $E_F$ varies. At $T>0$ the charge states are in equilibrium with one electron reservoir, and the derivatives are taken at constant $T$.

**The sum over states** assumes Boltzmann probabilities with weights $g_q$. Its derivatives need $g_q>0$. Its bounds on $F$ use $g_q\ge1$ and a finite $G$ that stays fixed during cooling. Concavity of $\Phi$ is inherited from $T>0$ through the limit, while the kinks and the hull condition follow from comparing lines in pairs.

**The minimisation over populations** assumes that equilibrium minimises $A$, and that the energy is linear in the populations, so that vacancies in different charge states do not interact. Boltzmann probabilities are a result here. At $T=0$ this route needs neither degeneracies nor a limit: the hull and the envelope follow from the energies $E_q$ alone.